# Closed-form decoding of a double-error-correcting BCH word

A memory word is a row of $N$ cells, numbered $0$ to $N-1$. The aim is to turn two syndromes into the positions of up to two flipped cells by formulas, without trying the cells one by one.

**Conventions.** All arithmetic takes place in the field $GF(2^m)$ with $m\ge 3$. There $a+a=0$, so plus and minus coincide, and $(a+b)^2=a^2+b^2$. The element $\alpha$ is primitive: its powers $\alpha^0,\dots,\alpha^{2^m-2}$ run through all nonzero elements. With $N\le 2^m-1$, cell $j$ has the *locator* $\alpha^j$, so different cells have different nonzero locators. A binary word $(v_0,\dots,v_{N-1})$ is a codeword when

$$\sum_j v_j\alpha^j=0,\qquad \sum_j v_j\alpha^{3j}=0 .$$

For a word $w$ read from the memory, the syndromes are $S_1=\sum_j w_j\alpha^j$ and $S_3=\sum_j w_j\alpha^{3j}$.

At each **Predict**, cover the lines below it and write down your own answer first.

## Problem 1. What do the syndromes see?

A codeword is stored and some cells flip. Express $S_1$ and $S_3$ through the locators of the flipped cells, and separate the cases of zero, one and two flips.

**Solution.** Write $w=v+e$, where $e_j=1$ marks a flipped cell. Both sums are linear and vanish for $v$, so the stored data drop out. With flipped locators $X_1,X_2,\dots$,

$$S_1=\sum_i X_i,\qquad S_3=\sum_i X_i^3 .$$

**Predict.** How can one flip be told from two, given these two field elements?

- No flip: $S_1=S_3=0$.
- One flip: $S_1=X_1\ne0$ and $S_3=S_1^3$.
- Two flips: $S_1=X_1+X_2\neq 0$, because the locators differ. Expanding the cube in characteristic 2 gives
$$S_1^3=X_1^3+X_2^3+X_1X_2(X_1+X_2)=S_3+S_1X_1X_2 .$$

The last term is a product of nonzero factors, so two flips give $S_3\ne S_1^3$. The three cases have disjoint syndromes.

## Problem 2. A quadratic for the two locators

Two cells have flipped. Find a polynomial whose roots are $X_1$ and $X_2$ and whose coefficients contain the syndromes alone.

**Predict.** A monic quadratic needs the sum and the product of its roots. Which of the two is already known?

**Solution.** The sum is $S_1$. The product follows from the last equation of Problem 1 on division by $S_1\neq0$:

$$X_1X_2=S_1^2+\frac{S_3}{S_1}.$$

Since $(x+X_1)(x+X_2)=x^2+(X_1+X_2)x+X_1X_2$, the locators are the roots of

$$x^2+S_1x+S_1^2+\frac{S_3}{S_1}=0. \tag{A}$$

A quadratic over a field has at most two roots. Two different pairs of cells therefore cannot share the same syndromes: both pairs would be the root set of the same equation.

## Problem 3. When does the quadratic have roots in the field?

Take any $S_1\ne0$ and any $S_3$. Decide whether (A) has roots in $GF(2^m)$.

**Predict.** The usual quadratic formula divides by 2, and here $2=0$. Which substitution removes the coefficient $S_1$ instead?

**Solution.** Set $x=S_1y$ and divide by $S_1^2$:

$$y^2+y=c,\qquad c=1+\frac{S_3}{S_1^3}. \tag{B}$$

If $y$ is a root, so is $y+1$. Roots in the field thus come as a pair of distinct elements.

To decide when they exist, define the trace

$$\mathrm{Tr}(c)=c+c^2+c^4+\dots+c^{2^{m-1}} .$$

Squaring shifts each term to the next, and $c^{2^m}=c$ closes the cycle. Hence $\mathrm{Tr}(c)^2=\mathrm{Tr}(c)$, so the trace is 0 or 1, and $\mathrm{Tr}(y^2)=\mathrm{Tr}(y)$. The trace is also additive, which gives

$$\mathrm{Tr}(y^2+y)=0\quad\text{for every } y .$$

A solution of (B) therefore requires $\mathrm{Tr}(c)=0$.

**Predict.** Is this condition also sufficient? Try counting.

The map $y\mapsto y^2+y$ is additive, and it sends exactly $0$ and $1$ to zero. Each value it takes is taken twice, so it has $2^{m-1}$ values, all of trace zero. The trace is a polynomial of degree $2^{m-1}$, so at most $2^{m-1}$ elements have trace zero. The two sets coincide, and

$$\text{(A) has two distinct roots in } GF(2^m)\iff \mathrm{Tr}\!\left(1+\frac{S_3}{S_1^3}\right)=0 .$$

## Problem 4. When are the roots locators?

A locator is a nonzero field element. Complete the condition of Problem 3 so that both roots can name cells, and show that such a pair really produces the given syndromes.

**Predict.** Put $S_3=S_1^3$ into (A). What are its roots?

**Solution.** For $S_3=S_1^3$ the constant term of (A) vanishes. The roots are $0$ and $S_1$: distinct, in the field, yet one of them names no cell. This is the single-error case. For $S_3\neq S_1^3$ the product of the roots is nonzero, so neither root is zero. Thus, for $S_1\ne0$,

$$\boxed{\text{(A) has two distinct nonzero roots in }GF(2^m)\iff S_3\ne S_1^3\ \text{ and }\ \mathrm{Tr}\!\left(1+\frac{S_3}{S_1^3}\right)=0}$$

Conversely, let $X_1,X_2$ be such roots. Then $X_1+X_2=S_1$, and

$$X_1^3+X_2^3=S_1^3+S_1X_1X_2=S_1^3+S_1^3+S_3=S_3 .$$

The pair reproduces both syndromes.

A count confirms the condition at full length $N=2^m-1$. There are $2^m-1$ choices of $S_1$. For each, $c$ may be any nonzero element of trace zero, which leaves $2^{m-1}-1$ choices. The product $(2^m-1)(2^{m-1}-1)$ equals the number of pairs among $2^m-1$ cells.

## Problem 5. Write the roots down

Let $m$ be odd. Find a formula for a root of $y^2+y=c$ when $\mathrm{Tr}(c)=0$.

**Predict.** The trace contains $c$ raised to every power $2^i$ with $i<m$. What happens if you keep every second term and add the square of the result?

**Solution.** Define the half-trace

$$H(c)=\sum_{i=0}^{(m-1)/2}c^{4^i}=c+c^4+c^{16}+\dots+c^{2^{m-1}} .$$

Its terms have exponents $2^0,2^2,\dots,2^{m-1}$. The terms of its square have exponents $2^1,2^3,\dots,2^m$. Together they fill the gaps:

$$H(c)^2+H(c)=\sum_{i=0}^{m}c^{2^i}=\mathrm{Tr}(c)+c^{2^m}=\mathrm{Tr}(c)+c .$$

For $\mathrm{Tr}(c)=0$ the half-trace solves (B). Undoing the substitution gives the closed form

$$X_1=S_1\,H\!\left(1+\frac{S_3}{S_1^3}\right),\qquad X_2=X_1+S_1 . \tag{C}$$

## Problem 6. Build the field and the SRAM code

An SRAM word holds 64 data bits in 78 cells. Use $m=7$ and $\alpha^7=\alpha+1$. Show that $\alpha$ is primitive, that the code has the stated size, and that the trace is a single bit.

**Solution.** *Primitivity.* Let $\alpha$ be a root of $x^7+x+1$ in some extension of $GF(2)$. Multiplying by $\alpha$ and then squaring repeatedly gives

$$\alpha^8=\alpha^2+\alpha,\quad \alpha^{16}=\alpha^4+\alpha^2,\quad \alpha^{32}=\alpha^4+\alpha^2+\alpha,\quad \alpha^{64}=\alpha^4+\alpha,\quad \alpha^{128}=\alpha .$$

So $\alpha^{2^7-1}=1$. The exponent is 127, a prime, and $\alpha\neq1$, so the order of $\alpha$ is 127. The smallest field of characteristic 2 with an element of this order is $GF(2^7)$. Hence $\alpha$ is primitive there, and $x^7+x+1$ is its minimal polynomial. Every field element is a unique sum of some of $1,\alpha,\dots,\alpha^6$, stored as seven bits.

*Code size.* Read a word as the polynomial $\sum_j v_jx^j$. It is a codeword when it vanishes at $\alpha$ and at $\alpha^3$.

**Predict.** How many check bits do these two zeros cost?

The element $\alpha^3$ also has order 127, so its minimal polynomial has degree 7 as well. The conjugates of $\alpha$ are the powers $\alpha^{2^i}$, and $\alpha^3$ is not among them, so the two minimal polynomials differ. A codeword is a multiple of their product, whose degree is 14. At full length there are 127 cells. Fixing the top 49 data bits at zero and not storing them leaves 78 cells, of which 78 − 14 = 64 carry data. This is the shortened (78,64) code.

*Trace.* The trace of $\alpha^i$ is the sum of the $i$-th powers of the roots of $x^7+x+1$. Newton's identities make this sum zero for $i=1,\dots,5$, since the coefficients of $x^6$ to $x^2$ vanish. For $i=6$ they give six times the coefficient of $x$, which is zero in characteristic 2. Finally, $\mathrm{Tr}(1)=7\cdot1=1$. By additivity,

$$\mathrm{Tr}(b_0+b_1\alpha+\dots+b_6\alpha^6)=b_0 .$$

The trace test reads the constant bit of $c$.

## Problem 7. Decode an SRAM word

At most two cells of the word have flipped. The read-out gives

$$S_1=\alpha+\alpha^2+\alpha^3+\alpha^5+\alpha^6,\qquad S_3=\alpha^2+\alpha^4+\alpha^5 .$$

Which cells must be inverted?

**Solution.** Repeated multiplication by $\alpha$, with $\alpha^7$ replaced by $1+\alpha$, gives the powers needed:

| Power | Sum | Power | Sum |
|---|---|---|---|
| $\alpha^{12}$ | $\alpha^5+\alpha^6$ | $\alpha^{59}$ | $\alpha^3+\alpha^4+\alpha^5$ |
| $\alpha^{17}$ | $\alpha^3+\alpha^5$ | $\alpha^{68}$ | $\alpha+\alpha^2+\alpha^5$ |
| $\alpha^{18}$ | $\alpha^4+\alpha^6$ | $\alpha^{80}$ | $\alpha+\alpha^2+\alpha^3+\alpha^5+\alpha^6$ |
| $\alpha^{36}$ | $\alpha+\alpha^2+\alpha^5+\alpha^6$ | $\alpha^{92}$ | $\alpha^2+\alpha^4+\alpha^5$ |
| $\alpha^{44}$ | $\alpha+\alpha^4+\alpha^6$ | $\alpha^{106}$ | $1+\alpha+\alpha^2+\alpha^5+\alpha^6$ |
| $\alpha^{57}$ | $\alpha+\alpha^2+\alpha^3$ | | |

*Step 1: the normalized constant.* The table gives $S_1=\alpha^{80}$ and $S_3=\alpha^{92}$. Exponents are reduced modulo 127, so $S_1^3=\alpha^{240}=\alpha^{113}$ and

$$\frac{S_3}{S_1^3}=\alpha^{-21}=\alpha^{106},\qquad c=1+\alpha^{106}=\alpha+\alpha^2+\alpha^5+\alpha^6=\alpha^{36}.$$

**Predict.** Does the word pass the trace test, and is this a single error?

The constant bit of $c$ is 0, so the trace is zero. Since $c\ne0$, also $S_3\neq S_1^3$. The syndromes belong to two flips.

*Step 2: the half-trace.* For $m=7$ it has four terms:

$$H(c)=c+c^4+c^{16}+c^{64}=\alpha^{36}+\alpha^{17}+\alpha^{68}+\alpha^{18}=\alpha^3+\alpha^4+\alpha^5=\alpha^{59}.$$

*Step 3: the locators.* Formula (C) gives

$$X_1=\alpha^{80}\alpha^{59}=\alpha^{139}=\alpha^{12},\qquad X_2=\alpha^{12}+S_1=\alpha+\alpha^2+\alpha^3=\alpha^{57}.$$

Both exponents lie below 78. **The decoder inverts cells 12 and 57.**

*Check.* The sum of the locators is $S_1$ by construction. Their cubes give $\alpha^{36}+\alpha^{171}=\alpha^{36}+\alpha^{44}=\alpha^2+\alpha^4+\alpha^5=S_3$.

## Problem 8. What does the decoder do with three flips?

Add one rule for the shortened word: a computed locator whose exponent is 78 or more names no stored cell, so the decoder raises a flag and changes nothing. It also raises the flag when $S_1=0\neq S_3$ or when the trace is 1. Count the syndromes it accepts, and follow four words with three flips each.

**Solution.** The accepted syndromes are those of zero, one or two flips among the stored cells, and Problems 1 and 2 showed them to be distinct. Their number is

$$1+N+\frac{N(N-1)}{2},$$

which is 3082 for $N$ = 78. Two seven-bit syndromes have 16384 possible values, so 13302 values raise the flag.

**Predict.** Can three flips still produce one of the accepted values?

- **Cells 0, 1, 7.** $S_1=1+\alpha+\alpha^7=0$, while $S_3=1+\alpha^3+\alpha^{21}=\alpha+\alpha^2\ne0$. The flag is raised.
- **Cells 0, 1, 3.** $S_1=1+\alpha+\alpha^3=\alpha^{31}$ and $S_3=1+\alpha^3+\alpha^9=1+\alpha^2=\alpha^{14}$. Then $S_3/S_1^3=\alpha^{48}=\alpha+\alpha^2+\alpha^3+\alpha^4+\alpha^5$. Adding 1 sets the constant bit of $c$, so the trace is 1 and the flag is raised.
- **Cells 0, 1, 5.** $S_1=1+\alpha+\alpha^5$ and $S_3=1+\alpha^3+\alpha^{15}=1+\alpha$. The roots of (A) are $\alpha^{84}$ and $\alpha^{114}$: their sum is $1+\alpha+\alpha^5$, and their cubes $\alpha^{125}=1+\alpha^5+\alpha^6$ and $\alpha^{88}=\alpha+\alpha^5+\alpha^6$ add to $1+\alpha$. Both exponents lie beyond the stored cells, so the range rule raises the flag.
- **Cells 0, 1, 9.** $S_1=1+\alpha+\alpha^2+\alpha^3$ and $S_3=1+\alpha^3+\alpha^{27}=\alpha^6$. The roots are $\alpha^{61}=1+\alpha+\alpha^5+\alpha^6$ and $\alpha^{72}=\alpha^2+\alpha^3+\alpha^5+\alpha^6$, whose sum is $S_1$. Their cubes $\alpha^{56}=1+\alpha+\alpha^2$ and $\alpha^{89}=1+\alpha+\alpha^2+\alpha^6$ add to $\alpha^6$. Both locators name stored cells, so the decoder inverts two healthy cells.

The answer to the prediction is yes. In the last word five cells end up wrong, and the result is again a codeword with zero syndromes. Correct decoding therefore rests on the premise of Problem 7, at most two flips per word; the flag catches some of the words that break it, but not all.